# Power-Law Doping, Varactor Capacitance and Linear Tuning of an LC Circuit: verification in Python

```python
"""
Result under test: a one-sided junction with doping N ~ x^m (m > -2) has
    C ~ (V + Vbi + delta)^(-1/(m+2)),
and for m = -3/2 the LC resonance frequency is linear in the reverse bias V.
Symbols: W depletion width, C capacitance, Vbi built-in voltage.
The capped profile is N0 for x < x0 and N0*(x/x0)^m for x > x0.
delta = -m*u/(2*(m+2)) with u = q*N0*x0^2/eps; delta = 0 without a cap.
Scaled quantities use x0 for length, N0 for doping and u for voltage.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def integrate(function, start, end):
    """Quadrature, split at the profile kink x = 1 in scaled length."""
    cuts = [start] + ([1.0] if start < 1.0 < end else []) + [end]
    return sum(quad(function, a, b, epsabs=1e-10, epsrel=1e-10, limit=200)[0]
               for a, b in zip(cuts[:-1], cuts[1:]))


def make_doping(m, capped):
    if capped:
        return lambda x: max(x, 1.0) ** m
    return lambda x: x ** m


def voltage_drop(doping, width):
    """Integrate charge to field, then field to voltage."""
    return integrate(lambda x: integrate(doping, x, width), 0.0, width)


# Capacitance from its definition dQ/dV, for pure and capped profiles
exponent_rows = []
cases = [(1.0, False), (0.0, False), (-0.5, False),
         (1.0, True), (-1.0, True), (-1.5, True), (-1.7, True)]
for m, capped in cases:
    doping = make_doping(m, capped)
    shift = -m / (2 * (m + 2)) if capped else 0.0
    drops, capacitances = [], []
    for width in (2.0, 8.0):
        step = 1e-3 * width
        charge_change = integrate(doping, width - step, width + step)
        drop_change = (voltage_drop(doping, width + step)
                       - voltage_drop(doping, width - step))
        capacitance = charge_change / drop_change
        drop = voltage_drop(doping, width)
        predicted = ((m + 2) * (drop + shift)) ** (-1 / (m + 2))
        assert abs(capacitance / predicted - 1) < 1e-4
        drops.append(drop + shift)
        capacitances.append(capacitance)
    exponent = (np.log(capacitances[1] / capacitances[0])
                / np.log(drops[1] / drops[0]))
    assert abs(exponent + 1 / (m + 2)) < 1e-4
    exponent_rows.append((m, capped, exponent, -exponent / 2))

# Model diode, SI units
q = constants.e
eps = 12.0 * constants.epsilon_0
N0 = 5e22
x0 = 1e-7
Vbi = 0.8
area = 1e-7
inductance = 1e-6
stray = 1e-12
temperature = 300.0
m = -1.5
u = q * N0 * x0 ** 2 / eps
delta = -m * u / (2 * (m + 2))
slope = np.sqrt(x0) / (4 * np.pi * u * np.sqrt(inductance * eps * area))
biases = np.array([0.0, 2.0, 4.0, 6.0, 8.0])
diode_doping = make_doping(m, True)


def resonance(capacitance):
    return 1 / (2 * np.pi * np.sqrt(inductance * capacitance))


widths = np.array([
    brentq(lambda w: voltage_drop(diode_doping, w) - (V + Vbi) / u,
           0.5, 100.0, xtol=1e-10) for V in biases])
assert np.all(widths > 1.0)
C = eps * area / (widths * x0)
f = resonance(C)
f_stray = resonance(C + stray)
assert np.allclose(f, slope * (biases + Vbi + delta), rtol=1e-7)
max_field = q * N0 * x0 / eps * integrate(diode_doping, 0.0, widths[-1])


def line_departure(frequencies):
    fit = np.polyfit(biases, frequencies, 1)
    return np.max(np.abs(frequencies - np.polyval(fit, biases)))


assert line_departure(f) < 1e-6 * f[-1]
assert line_departure(f_stray) > 1e6


def electron_capacitance(V, thermal_voltage):
    """Linear response of nonlinear Poisson with Boltzmann electrons.
    Potential is in thermal voltages, zero where neutral doping is N0."""
    x = 120.0 * np.linspace(0.0, 1.0, 4001) ** 2
    h = np.diff(x)
    cell = 0.5 * (h[1:] + h[:-1])
    donors = np.maximum(x, 1.0) ** m
    coupling = u / thermal_voltage
    psi = np.log(donors)
    psi[0] = -(V + Vbi) / thermal_voltage
    matrix = np.zeros((3, len(x) - 2))
    matrix[0, 1:] = 1 / h[1:-1]
    matrix[2, :-1] = 1 / h[1:-1]

    def set_diagonal():
        electrons = np.exp(psi[1:-1])
        matrix[1] = -1 / h[1:] - 1 / h[:-1] - coupling * cell * electrons
        return electrons

    converged = False
    for _ in range(2000):
        electrons = set_diagonal()
        residual = (np.diff(np.diff(psi) / h)
                    + coupling * cell * (donors[1:-1] - electrons))
        change = solve_banded((1, 1), matrix, -residual)
        psi[1:-1] += change
        if np.max(np.abs(change)) < 1e-5:
            converged = True
            break
    assert converged
    set_diagonal()
    source = np.zeros(len(x) - 2)
    source[0] = -1 / h[0]
    response = solve_banded((1, 1), matrix, source)
    return eps * area / x0 * (1 - response[0]) / h[0]


VT = constants.k * temperature / q
f_warm = resonance(np.array([electron_capacitance(V, VT) for V in biases]))
f_cold = resonance(np.array([electron_capacitance(V, VT / 10)
                             for V in biases]))
error_warm = np.max(np.abs(f_warm / f - 1))
error_cold = np.max(np.abs(f_cold / f - 1))
assert error_warm < 0.06
assert error_cold < 0.25 * error_warm
assert line_departure(f_warm) < 0.01 * (f[-1] - f[0])

# Nonlinear LC oscillation at 4 V; r = 3 - charge/(q*N0*x0*area)
s_rest = np.sqrt(widths[2])
r_rest = 2 / s_rest
scaled_charge = integrate(diode_doping, 0.0, widths[2])
assert abs(3 - scaled_charge - r_rest) < 1e-8


def oscillation_frequency(displacement):
    """Release the diode from rest, displaced from its bias voltage."""
    r_start = 4 / (4 / r_rest + displacement / u)

    def motion(t, state):
        return [state[1], 4 / state[0] - 4 / r_rest]

    def crossing(t, state):
        return state[0] - r_rest
    crossing.direction = 1
    period_guess = np.pi * r_rest
    solution = solve_ivp(motion, (0, 2.5 * period_guess), [r_start, 0.0],
                         method="DOP853", events=crossing, rtol=1e-11,
                         atol=1e-13, max_step=period_guess / 50)
    times = solution.t_events[0]
    rate = np.sqrt(u / (inductance * area * q * N0 * x0))
    return rate / (times[1] - times[0])


f_small = oscillation_frequency(0.01)
f_large = oscillation_frequency(1.0)
assert abs(f_small / f[2] - 1) < 1e-5
assert -0.01 < f_large / f_small - 1 < -1e-4

print("Exponents measured from dQ/dV (dimensionless)")
for power, capped, c_exp, f_exp in exponent_rows:
    kind = "capped" if capped else "pure"
    print(f"m={power:5.2f} {kind:6s} C: {c_exp:8.5f}  f: {f_exp:8.5f}")
print("Model diode, m = -3/2")
print(f"relative permittivity = {eps / constants.epsilon_0:.1f}")
print(f"N0 = {N0 * 1e-6:.2e} cm^-3")
print(f"x0 = {x0 * 1e6:.3f} um")
print(f"Vbi = {Vbi:.3f} V")
print(f"area = {area * 1e4:.2e} cm^2")
print(f"inductance = {inductance * 1e6:.3f} uH")
print(f"stray capacitance = {stray * 1e12:.3f} pF")
print(f"temperature = {temperature:.1f} K")
print(f"thermal voltage = {VT:.5f} V")
print(f"voltage scale u = {u:.5f} V")
print(f"offset delta = {delta:.5f} V")
print(f"Vbi + delta = {Vbi + delta:.5f} V")
print(f"frequency slope = {slope / 1e6:.4f} MHz/V")
print(f"maximum field at {biases[-1]:.0f} V = {max_field:.3e} V/m")
print("V(V)  W(um)   C(pF)   f(MHz)  f_stray(MHz) f_electrons(MHz)")
for row in zip(biases, widths * x0 * 1e6, C * 1e12,
               f / 1e6, f_stray / 1e6, f_warm / 1e6):
    print("{:3.0f} {:8.4f} {:8.3f} {:8.3f} {:10.3f} {:12.3f}".format(*row))
print("Largest departure from a fitted straight line")
print(f"depletion model: {line_departure(f) / 1e6:.6f} MHz")
print(f"with stray capacitance: {line_departure(f_stray) / 1e6:.3f} MHz")
print(f"with mobile electrons: {line_departure(f_warm) / 1e6:.3f} MHz")
print("Largest frequency change due to mobile electrons")
print(f"at {temperature:.0f} K: {100 * error_warm:.3f} percent")
print(f"at one tenth thermal voltage: {100 * error_cold:.3f} percent")
print(f"Circuit at {biases[2]:.0f} V, displaced 0.01 V: "
      f"{f_small / 1e6:.4f} MHz")
print(f"Circuit at {biases[2]:.0f} V, displaced 1 V: "
      f"{f_large / 1e6:.4f} MHz")
print(f"Relative amplitude shift = {100 * (f_large / f_small - 1):.4f} percent")
print("finished without a failed check")
```

Printed output:

```
Exponents measured from dQ/dV (dimensionless)
m= 1.00 pure   C: -0.33333  f:  0.16667
m= 0.00 pure   C: -0.50000  f:  0.25000
m=-0.50 pure   C: -0.66667  f:  0.33333
m= 1.00 capped C: -0.33333  f:  0.16667
m=-1.00 capped C: -1.00000  f:  0.50000
m=-1.50 capped C: -2.00000  f:  1.00000
m=-1.70 capped C: -3.33333  f:  1.66667
Model diode, m = -3/2
relative permittivity = 12.0
N0 = 5.00e+16 cm^-3
x0 = 0.100 um
Vbi = 0.800 V
area = 1.00e-03 cm^2
inductance = 1.000 uH
stray capacitance = 1.000 pF
temperature = 300.0 K
thermal voltage = 0.02585 V
voltage scale u = 0.75396 V
offset delta = 1.13095 V
Vbi + delta = 1.93095 V
frequency slope = 10.2394 MHz/V
maximum field at 8 V = 2.033e+07 V/m
V(V)  W(um)   C(pF)   f(MHz)  f_stray(MHz) f_electrons(MHz)
  0   0.1640   64.796   19.772     19.621       19.691
  2   0.6796   15.635   40.251     39.022       39.618
  4   1.5470    6.868   60.729     56.739       59.773
  6   2.7662    3.841   81.208     72.336       80.021
  8   4.3373    2.450  101.687     85.690      100.322
Largest departure from a fitted straight line
depletion model: 0.000000 MHz
with stray capacitance: 2.082 MHz
with mobile electrons: 0.139 MHz
Largest frequency change due to mobile electrons
at 300 K: 1.575 percent
at one tenth thermal voltage: 0.158 percent
Circuit at 4 V, displaced 0.01 V: 60.7293 MHz
Circuit at 4 V, displaced 1 V: 60.6710 MHz
Relative amplitude shift = -0.0960 percent
finished without a failed check
```
